Adiabatic Holstein model in DMFT: scales and crossovers

Premises
- Bethe lattice of infinite coordination, half-bandwidth D, half filling, no charge order.
- Phonon frequency → 0 first, then T → 0: x is classical, and P(x) sits on the lowest minima of its effective potential V(x).
- Site energy Kx²/2 − gx Σσ(nσ − 1/2), with s = 1 (spinless) or 2 (spinful) species. E_p = ½g²/K.

Dimensional analysis
The remaining energies are D and E_p. With w = gx, stationarity of V reads w = 2sE_p m, where m = ⟨nσ⟩ − 1/2. Hence one parameter controls everything below:
L = 2sE_p/D.

Equations
V is even, so P(x) has either one peak at w = 0 or two equal peaks at w = ±v. Put u = 2v/D. Write the inverse Weiss field as iη for ω > 0:
η = ω + (D²/4) η/(η² + v²)
m(w) = (1/π) ∫₀^∞ dω w/(η² + w²).
At fixed η(ω), m(w)/w falls with w, so V has one minimum or a symmetric pair.

Small L: metal
At v = 0, ω = D sinh q gives η = D e^q/2, and the response per species is
χ = (4/πD) ∫₀^∞ dq e^(−2q) cosh q = 8/(3πD).
Thus V″(0) = K(1 − L/L₁), with
L₁ = 3π/8.
For L < L₁, w = 0 and the density of states is the bare semicircle.

Onset of two peaks
Changing variable from ω to η gives, at w = v,
u ≤ 1: πm = (1 − 1/(4u²)) asin u + (1 + 2u²)√(1 − u²)/(4u)
u ≥ 1: m = 1/2 − 1/(8u²).
Self-consistency is L = ½u/m. Let R = 4(η² + v²)/D² and W = 2ω/D. Then R − W²R²/(R − 1)² = u² with R > 1. The left side rises with R, so R rises with u at fixed W, and m/u falls. L(u) is therefore one-to-one, and two peaks exist for L > L₁. Expanding at small u:
L = L₁(1 + (2/5)(v/D)² + …), v ≈ D√((5/2)(L/L₁ − 1)).
The peaks split continuously.

Gap opening
The sites form a binary alloy with levels ±v. At ω = 0 its density of states per species is
ρ(0) = (2/πD)√(1 − u²), u ≤ 1.
It vanishes when the splitting 2v equals D. There m = 3/8, so
L₂ = 4/3.
Both forms of m give dL/du = 4/9 at u = 1. Just below L₂:
ρ(0) ≈ (3√2/πD)√(L₂ − L).
For u > 1, continue iη → Dy/2 on the real axis: 2ω/D = y − y/(u² − y²). Its maximum gives the band edge and the full gap Δ:
Δ/D = y(1 − 1/z), z = (√(1 + 8u²) − 1)/2, y = √(u² − z).
Just above L₂:
Δ ≈ (3√6/2) D (L − L₂)^(3/2).

Large L: insulator
u = L − ¼L⁻¹ + …
Δ = 2sE_p − D√2 + O(D/L²).
The first term is the atomic splitting; the second is the width of one subband.

Numbers for D = 1 eV
Two peaks: E_p = 0.589 eV (s = 1), 0.295 eV (s = 2).
Gap: E_p = 0.667 eV (s = 1), 0.333 eV (s = 2).
Insulating example, s = 2, assumed E_p = 0.5 eV: L = 2.00, 2v = 1.85 eV, Δ = 0.608 eV; the large-L formula gives 0.586 eV.

Summary
L < 3π/8: metal, one peak.
3π/8 < L < 4/3: metal, two peaks.
L > 4/3: insulator, two peaks.